# Oscillator Strength of the Brightest Exciton in an Open J-Aggregate Chain: test program

```python
"""
Result under test: in an open chain of N equal molecules with nearest-neighbour
coupling J < 0, the lowest exciton is the brightest and its share of the total
oscillator strength tends to 8/pi^2 (about 81 percent) for long chains.

Symbols: E0 = transition energy of one molecule (eV), J = coupling (eV),
k = 1..N numbers the excitons from the bottom of the band for J < 0,
F_k = squared transition dipole of exciton k in units of one molecule's,
oscillator strength of exciton k is proportional to E_k * F_k.
"""
import numpy as np
from scipy import constants as const


def chain(n_mol, e0, coupling):
    """One-exciton Hamiltonian of the open chain."""
    off = np.full(n_mol - 1, coupling)
    return np.diag(np.full(n_mol, e0)) + np.diag(off, 1) + np.diag(off, -1)


def spectrum(ham, dipoles):
    """Energies, squared dipoles and oscillator-strength shares."""
    energies, vectors = np.linalg.eigh(ham)
    squared = np.abs(vectors.T @ dipoles) ** 2
    strength = energies * squared
    return energies, squared, strength / strength.sum()


def formula_F(n_mol):
    k = np.arange(1, n_mol + 1)
    angle = np.pi * k / (2 * (n_mol + 1))
    return np.where(k % 2 == 1, 2 / (n_mol + 1) / np.tan(angle) ** 2, 0.0)


# Rough values in the regime of pseudoisocyanine dye aggregates
E0, J, N = 2.35, -0.08, 50
spacing_nm, refr_index, temperature = 1.0, 1.33, 300.0
sigma_typical, sigma_weak = 0.02, 0.001
vib_quantum, huang_rhys = 0.15, 0.6
limit = 8 / np.pi ** 2
hc_eV_nm = const.h * const.c / const.e * 1e9
kT = const.k * temperature / const.e

# Eigenvalues, eigenvectors, dipoles and sum rules against diagonalisation
for n in (2, 3, 8, 51):
    H = chain(n, E0, J)
    en, F, share = spectrum(H, np.ones(n))
    k = np.arange(1, n + 1)
    assert np.allclose(en, E0 + 2 * J * np.cos(np.pi * k / (n + 1)), atol=1e-11)
    assert np.allclose(F, formula_F(n), atol=1e-9)
    sines = np.sqrt(2 / (n + 1)) * np.sin(np.pi * np.outer(k, k) / (n + 1))
    assert np.allclose(sines.T @ sines, np.eye(n), atol=1e-11)
    assert np.allclose(H @ sines, sines * en, atol=1e-11)
    assert abs(F.sum() - n) < 1e-9
    assert abs((en * F).sum() - (n * E0 + 2 * (n - 1) * J)) < 1e-9
    low = 8 * (n + 1) / (np.pi ** 2 * n) - 2 / (n * (n + 1))
    high = 8 * (n + 1) / (np.pi ** 2 * n)
    assert low <= F[0] / n <= high
    predicted = F[0] / n * en[0] / (E0 + 2 * J * (1 - 1 / n))
    assert abs(share[0] - predicted) < 1e-11

# The lowest exciton stays brightest even close to the bound E0 = 2|J|
for n in range(2, 41):
    for ratio in (0.03, 0.3, 0.49):
        en, F, share = spectrum(chain(n, 1.0, -ratio), np.ones(n))
        assert np.argmax(share) == 0
        a = np.pi / (2 * (n + 1))
        odd = np.arange(1, n + 1, 2)
        split = 2 / (n + 1) * ((1 - 2 * ratio) / np.tan(odd * a) ** 2
                               + 4 * ratio * np.cos(odd * a) ** 2)
        assert np.allclose((en * F)[::2], split, atol=1e-9)

# Long-chain limit by extrapolation of diagonalised chains
sizes = (10, 50, 100, 400, 800)
table = {}
for n in sizes:
    en, F, share = spectrum(chain(n, E0, J), np.ones(n))
    table[n] = (F[0] / n, share[0], F[2] / n)
extrapolated = 2 * np.array(table[800]) - np.array(table[400])
# The remaining error is of order 1/N^2, below 1e-5 at these sizes
assert np.allclose(extrapolated, [limit, limit, limit / 9], atol=1e-4)

# Closed ring: one state carries everything; J > 0: largest dipole at the top
ring = chain(N, E0, J)
ring[0, -1] = ring[-1, 0] = J
ring_share = spectrum(ring, np.ones(N))[2].max()
assert abs(ring_share - 1) < 1e-10
assert np.argmax(spectrum(chain(N, E0, -J), np.ones(N))[1]) == N - 1

# Worked example
energy, F, share = spectrum(chain(N, E0, J), np.ones(N))
clean = share[0]


# Full space of two-level molecules, with and without counter-rotating terms
def two_level_chain(n_mol, counter_rotating):
    dim = 2 ** n_mol
    states = np.arange(dim)
    count = np.array([bin(s).count("1") for s in states])
    ham = np.diag(E0 * count.astype(float))
    for i in range(n_mol - 1):
        target = states ^ (3 << i)
        keep = np.ones(dim, bool) if counter_rotating else count[target] == count
        ham[target[keep], states[keep]] += J
    dipole = np.zeros((dim, dim))
    for i in range(n_mol):
        dipole[states ^ (1 << i), states] += 1
    en, vec = np.linalg.eigh(ham)
    gaps = en[1:] - en[0]
    strength = gaps * (vec[:, 1:].T @ dipole @ vec[:, 0]) ** 2
    best = np.argmax(strength)
    return gaps[best], strength[best] / strength.sum()


small_N = 8
en_small, _, share_small = spectrum(chain(small_N, E0, J), np.ones(small_N))
gap_rwa, share_rwa = two_level_chain(small_N, False)
gap_full, share_full = two_level_chain(small_N, True)
assert abs(gap_rwa - en_small[0]) < 1e-9
assert abs(share_rwa - share_small[0]) < 1e-9

# Dipole coupling between all pairs, falling as the inverse cube of distance
sites = np.arange(N)
distance = np.abs(sites[:, None] - sites[None, :]).astype(float)
np.fill_diagonal(distance, 1.0)
H_long = J / distance ** 3
np.fill_diagonal(H_long, E0)
en_long, _, share_long = spectrum(H_long, np.ones(N))
assert en_long[0] < energy[0] and np.argmax(share_long) == 0

# Gaussian disorder of the site energies
rng = np.random.default_rng(12345)
draws = 400


def disorder(sigma):
    best = []
    for _ in range(draws):
        H = chain(N, E0, J) + np.diag(sigma * rng.standard_normal(N))
        best.append(spectrum(H, np.ones(N))[2].max())
    return np.mean(best), np.std(best, ddof=1) / np.sqrt(draws)


weak_mean, weak_err = disorder(sigma_weak)
typ_mean, typ_err = disorder(sigma_typical)
assert typ_mean + 5 * typ_err < weak_mean


# One vibrational mode; quanta only on the electronically excited molecule.
# Allowing quanta on the other molecules too lowers the share to about 0.63
def vibronic(s_factor, levels=7):
    v = np.arange(levels)
    factorial = np.cumprod(np.concatenate(([1.0], v[1:])))
    overlap = np.sqrt(np.exp(-s_factor) * s_factor ** v / factorial)
    H = np.kron(chain(N, 0.0, J), np.outer(overlap, overlap))
    H += np.kron(np.eye(N), np.diag(E0 + vib_quantum * v))
    en, _, sh = spectrum(H, np.kron(np.ones(N), overlap))
    return en[np.argmax(sh)], sh.max()


assert abs(vibronic(0.0)[1] - clean) < 1e-9
en_vib, share_vib = vibronic(huang_rhys)
assert share_vib < clean

# Phase of light that travels along the chain (worst case)
wavelength = hc_eV_nm / energy[0]
phase_step = 2 * np.pi * refr_index * spacing_nm / wavelength
share_phase = spectrum(chain(N, E0, J), np.exp(1j * phase_step * sites))[2][0]
assert share_phase < clean

# Thermal population of the lowest exciton within the band
weights = np.exp(-(energy - energy[0]) / kT)
population = weights[0] / weights.sum()

print(f"molecule energy E0 = {E0:.3f} eV = {hc_eV_nm / E0:.1f} nm")
print(f"coupling J = {J:.3f} eV, molecules N = {N}")
print(f"spacing = {spacing_nm:.1f} nm, N*spacing = {N * spacing_nm:.0f} nm")
print(f"limit 8/pi^2 = {limit:.6f}")
print(f"E_1 = {energy[0]:.5f} eV = {wavelength:.1f} nm")
print(f"red shift E0-E_1 = {1e3 * (E0 - energy[0]):.2f} meV")
for k in (1, 2, 3, 5):
    print(f"k={k}: F_k = {abs(F[k-1]):.4f}, F_k/N = {abs(F[k-1]) / N:.5f}, "
          f"osc. share = {abs(share[k-1]):.5f}")
print(f"sum of F_k = {F.sum():.4f}")
print(f"sum of E_k F_k = {(energy * F).sum():.4f} eV")
for n in sizes:
    print(f"N={n}: F_1/N = {table[n][0]:.5f}, osc. share = {table[n][1]:.5f}")
print(f"extrapolated F_1/N = {extrapolated[0]:.5f}")
print(f"extrapolated osc. share k=1 = {extrapolated[1]:.5f}")
print(f"extrapolated F_3/N = {extrapolated[2]:.5f}")
print(f"closed ring, brightest share = {ring_share:.5f}")
print("Neglected effects, share of the brightest state:")
print(f"all-pair dipole coupling: {share_long[0]:.4f}")
print(f"  its lowest energy = {en_long[0]:.4f} eV")
print(f"disorder {1e3 * sigma_weak:.0f} meV: {weak_mean:.4f} +- {weak_err:.4f}")
print(f"disorder {1e3 * sigma_typical:.0f} meV: {typ_mean:.4f} +- {typ_err:.4f}")
print(f"  disorder draws = {draws}")
print(f"vibration {vib_quantum:.2f} eV, S = {huang_rhys:.1f}: {share_vib:.4f}")
print(f"  its brightest energy = {en_vib:.4f} eV")
print(f"light along chain, index {refr_index:.2f}: {share_phase:.4f}")
print(f"  phase across N*spacing = {N * phase_step:.3f} rad")
print(f"N={small_N} without counter-rotating: {share_rwa:.5f}, {gap_rwa:.5f} eV")
print(f"N={small_N} with counter-rotating: {share_full:.5f}, {gap_full:.5f} eV")
print(f"kT at {temperature:.0f} K = {1e3 * kT:.2f} meV")
print(f"E_2-E_1 = {1e3 * (energy[1] - energy[0]):.3f} meV")
print(f"E_3-E_1 = {1e3 * (energy[2] - energy[0]):.3f} meV")
print(f"thermal population of k=1 = {population:.4f}")
print("no test failed")
```

Running it gives:

```
molecule energy E0 = 2.350 eV = 527.6 nm
coupling J = -0.080 eV, molecules N = 50
spacing = 1.0 nm, N*spacing = 50 nm
limit 8/pi^2 = 0.810569
E_1 = 2.19030 eV = 566.1 nm
red shift E0-E_1 = 159.70 meV
k=1: F_k = 41.3129, F_k/N = 0.82626, osc. share = 0.82517
k=2: F_k = 0.0000, F_k/N = 0.00000, osc. share = 0.00000
k=3: F_k = 4.5671, F_k/N = 0.09134, osc. share = 0.09132
k=5: F_k = 1.6275, F_k/N = 0.03255, osc. share = 0.03261
sum of F_k = 50.0000
sum of E_k F_k = 109.6600 eV
N=10: F_1/N = 0.87953, osc. share = 0.87573
N=50: F_1/N = 0.82626, osc. share = 0.82517
N=100: F_1/N = 0.81854, osc. share = 0.81797
N=400: F_1/N = 0.81259, osc. share = 0.81244
N=800: F_1/N = 0.81158, osc. share = 0.81151
extrapolated F_1/N = 0.81057
extrapolated osc. share k=1 = 0.81057
extrapolated F_3/N = 0.09007
closed ring, brightest share = 1.00000
Neglected effects, share of the brightest state:
all-pair dipole coupling: 0.8495
  its lowest energy = 2.1588 eV
disorder 1 meV: 0.8030 +- 0.0017
disorder 20 meV: 0.3295 +- 0.0037
  disorder draws = 400
vibration 0.15 eV, S = 0.6: 0.6843
  its brightest energy = 2.2343 eV
light along chain, index 1.33: 0.8033
  phase across N*spacing = 0.738 rad
N=8 without counter-rotating: 0.88924, 2.19965 eV
N=8 with counter-rotating: 0.89698, 2.20017 eV
kT at 300 K = 25.85 meV
E_2-E_1 = 0.909 meV
E_3-E_1 = 2.421 meV
thermal population of k=1 = 0.1257
no test failed
```
